# The KKR coherent-potential condition and zero average excess scattering

**Q.** An alloy has atoms A and B placed at random. You want to replace it by a periodic medium in which every site carries the same scatterer. What is the medium supposed to reproduce?

**A.** The configuration average of the one-electron Green function. I take fixed potentials and independent site occupations, with probabilities $c_A$ and $c_B=1-c_A$. I write the derivation in one dimension, where two scattering channels are complete.

With $C=\hbar^2/2m^*$ and a background potential $V_0$, the operator $(E-H)/C$ is $d^2/dz^2+k^2-v$, where $k^2=(E-V_0)/C$ and $v=\sum_i v_i$ is the scaled deviation from the background. Each $v_i$ lies inside its own cell. I take $\mathrm{Im}\,E>0$ and $\mathrm{Im}\,k>0$. The free Green function is

$$G_0(z,z')=\frac{e^{ik|z-z'|}}{2ik}.$$

Its slope jumps by $[ik-(-ik)]/2ik=1$ at $z=z'$, as the unit source requires. The full one obeys $G=G_0+G_0vG$.

**Q.** That is an operator equation over all space. Where do finite matrices come from?

**A.** From separating the cells. Define $\hat\tau^{ij}=v_i\delta_{ij}+v_iGv_j$. Inserting $G=G_0+G_0vG$ gives $Gv_j=G_0\sum_k\hat\tau^{kj}$, so that

$$\hat\tau^{ij}=v_i\delta_{ij}+v_iG_0\sum_k\hat\tau^{kj}.$$

Move the term $k=i$ to the left and multiply by $(1-v_iG_0)^{-1}$. With the single-site operator $\hat t_i=(1-v_iG_0)^{-1}v_i$,

$$\hat\tau^{ij}=\hat t_i\delta_{ij}+\hat t_iG_0\sum_{k\ne i}\hat\tau^{kj}.$$

Now $G_0$ connects different cells only. For $z=R_i+x$ and $z'=R_j+x'$, the sign $s$ of $z-z'$ is that of $R_i-R_j$, because the cells do not overlap. The exponential therefore factorizes. With $J(x)=(\cos kx,\ \sin kx/k)$ and $u(s)=(1,\ iks)$ we have $e^{iksx}=J(x)\cdot u(s)$, and

$$G_0=\sum_{LL'}J_L(x)\,g^{ij}_{LL'}J_{L'}(x'),\qquad g^{ij}=\frac{e^{ik|R_i-R_j|}}{2ik}\,u(s)\,u(-s)^{\mathsf T}.$$

Taking matrix elements of $\hat t_i$ and $\hat\tau^{ij}$ between the functions $J_L$ turns the operator equation into

$$\tau^{ij}=t_i\delta_{ij}+t_i\sum_{k\ne i}g^{ik}\tau^{kj}.$$

If $m_i=t_i^{-1}$ exists, multiplication by it gives $(m-g)\tau=1$, or

$$\tau=(m-g)^{-1},\qquad g^{ii}=0. \tag{1}$$

This $\tau$ is the path operator. The occupation enters through the site-diagonal $m$; at a given energy and background, the propagator $g$ depends only on the lattice. In three dimensions $J_L$ become spherical waves and $g$ the KKR structure constants, with an angular-momentum cutoff in practice. What follows uses only (1).

**Q.** You promised the average of $G$, and now you have $\tau$.

**A.** For points outside the wells the two are linearly related. From $G=G_0+G_0(v+vGv)G_0$,

$$G(z,z')=G_0(z,z')+\sum_{ij}h_i(z)\,\tau^{ij}h_j(z'),$$

where $h_i$ is the outgoing wave from site $i$, defined by $G_0(z,R_i+x)=h_i(z)\cdot J(x)$. It does not depend on the occupation. Averaging $G$ there means averaging $\tau$.

**Q.** Then define the medium.

**A.** Put an unknown matrix $m_c$ on every site. On a lattice of period $a$,

$$\tau_c(q)=[m_c-g(q)]^{-1},\qquad g(q)=\sum_{R\ne0}g(R)e^{-iqR},$$

$$T\equiv\tau_c^{00}=\frac{a}{2\pi}\int_{-\pi/a}^{\pi/a}\tau_c(q)\,dq.$$

Next replace the scatterer at site 0 by a real atom $\alpha$. Only one block of $m-g$ changes, by $\Delta_\alpha=m_\alpha-m_c$. Multiplying $(m-g)\tau_\alpha=1$ from the left by $\tau_c$ gives

$$\tau_\alpha^{ij}=\tau_c^{ij}-\tau_c^{i0}\Delta_\alpha\tau_\alpha^{0j}. \tag{2}$$

For $i=0$ this reads $(1+T\Delta_\alpha)\tau_\alpha^{0j}=\tau_c^{0j}$. Hence

$$\tau_\alpha^{0j}=(1+T\Delta_\alpha)^{-1}\tau_c^{0j},\qquad \tau_\alpha^{00}=(1+T\Delta_\alpha)^{-1}T. \tag{3}$$

The inverse exists unless the impurity has a pole at this energy.

**Q.** What is "excess scattering" in these terms?

**A.** It is what the atom scatters beyond the medium scatterer it replaced. Put (3) back into (2):

$$\tau_\alpha^{ij}=\tau_c^{ij}+\tau_c^{i0}X_\alpha\tau_c^{0j},\qquad X_\alpha=-\Delta_\alpha(1+T\Delta_\alpha)^{-1}. \tag{4}$$

A wave travels through the medium from $j$ to 0, is scattered once by $X_\alpha$, and travels on to $i$. Expanding $X_\alpha=-\Delta_\alpha+\Delta_\alpha T\Delta_\alpha-\dots$ shows that repeated returns to the same site are included. The leading minus sign arises because $m$ is an inverse scattering strength.

**Q.** So far $m_c$ is arbitrary. Why not choose it so that $\langle\tau\rangle=\tau_c$ for the whole alloy?

**A.** That is the aim, and it shows what must be given up. Let every site carry its own $\Delta_i$, and write $\tau=\tau_c+\tau_c\mathcal T\tau_c$. Since $\tau=\tau_c-\tau_c\Delta\tau$, it follows that $\mathcal T=-\Delta-\Delta\tau_c\mathcal T$. In blocks, with the same-site term moved to the left,

$$(1+\Delta_iT)\mathcal T^{ij}=-\Delta_i\delta_{ij}-\Delta_i\sum_{k\ne i}\tau_c^{ik}\mathcal T^{kj}.$$

The identity $\Delta(1+T\Delta)=(1+\Delta T)\Delta$ gives $(1+\Delta_iT)^{-1}\Delta_i=\Delta_i(1+T\Delta_i)^{-1}=-X_i$. Therefore

$$\mathcal T^{ij}=X_i\delta_{ij}+X_i\sum_{k\ne i}\tau_c^{ik}\mathcal T^{kj}. \tag{5}$$

Iteration produces products $X_i\tau_c^{ij}X_j\tau_c^{jk}X_k\cdots$ in which neighbouring indices differ. The full average of this series is out of reach in general. The single-site approximation asks only that its building block vanish on average:

$$c_AX_A+c_BX_B=0. \tag{6}$$

**Q.** But I have met another condition for the KKR medium:

$$c_A\tau_A^{00}+c_B\tau_B^{00}=\tau_c^{00}. \tag{7}$$

It averages path operators, which contain all the surroundings. Why should it be the same statement?

**A.** Average (4) at $i=j=0$, using $c_A+c_B=1$:

$$\sum_\alpha c_\alpha\tau_\alpha^{00}-T=T\Big(\sum_\alpha c_\alpha X_\alpha\Big)T. \tag{8}$$

If (6) holds, the right side is zero and (7) follows. If (7) holds, the left side is zero; multiplying by $T^{-1}$ from both sides gives (6). The two conditions are equivalent when $T$ is invertible. Equation (4) then says more: with (6), $\sum_\alpha c_\alpha\tau_\alpha^{ij}=\tau_c^{ij}$ for every pair $i,j$. One averaged impurity is invisible from anywhere in the medium.

**Q.** Is the invertibility of $T$ more than a formality?

**A.** As algebra it is needed. Take two channels in dimensionless form, $T=\mathrm{diag}(1,0)$, and $\Delta_A=\Delta_B=\mathrm{diag}(0,1)$. Then $T\Delta_\alpha=0$, so $\tau_\alpha^{00}=T$ and (7) holds. Yet $X_\alpha=-\mathrm{diag}(0,1)$ for both atoms, and (6) fails. The site block is blind to the second channel. This $T$ is a constructed matrix, not one derived from a medium. For a medium, eliminating all other sites from (1) gives $T^{-1}=m_c-S$, where $S$ describes excursions through the medium with site 0 left empty; $T$ is invertible whenever that system has no pole at the energy. In the worked case below it is invertible at every energy used.

**Q.** How large is the part you threw away?

**A.** Average the series from (5) with independent sites and $\langle X\rangle=0$. Any term in which some site occurs once vanishes, because that factor averages separately. This removes the terms with one and two factors. With three factors $i,j,k$, the middle site differs from both others and occurs once, so they vanish too. With four, each site must occur twice and neighbours must differ, which leaves

$$\big\langle X_i\,\tau_c^{ij}X_j\,\tau_c^{ji}X_i\,\tau_c^{ij}X_j\big\rangle,\qquad i\ne j.$$

For a small difference $\delta$ between $m_A$ and $m_B$, each $X$ is of order $\delta$, so the error of $\langle\tau\rangle$ starts at order $\delta^4$.

**Q.** Averaging the single-site $t$ matrices would be much easier. Is that not almost as good?

**A.** Compare the two at second order. Let $m_\alpha=\bar m+\delta_\alpha$ with $\langle\delta\rangle=0$. Expanding the inverse gives $\langle t\rangle=\bar m^{-1}+\bar m^{-1}\langle\delta\,\bar m^{-1}\delta\rangle\bar m^{-1}+\dots$, hence

$$\langle t\rangle^{-1}=\bar m-\langle\delta\,\bar m^{-1}\delta\rangle+\dots$$

Condition (6) gives $-\langle\Delta\rangle+\langle\Delta T\Delta\rangle=0$ to this order. Since $\langle\Delta\rangle=\bar m-m_c$,

$$m_c=\bar m-\langle\delta\,T\,\delta\rangle+\dots$$

The average-$t$ medium has $\bar m^{-1}$, an isolated scatterer, where the coherent medium has $T$, which includes excursions to other sites. Its error is therefore generally of order $\delta^2$. If $g\to0$, then $T\to m_c^{-1}$ and $\tau_\alpha^{00}\to t_\alpha$, so (7) becomes $m_c^{-1}=\langle t\rangle$ and the two media coincide.

There is also a dilute limit. For small $c_B$, $\Delta_A$ is of order $c_B$ and $X_A\simeq-\Delta_A$. Condition (6) then gives $\Delta_A\simeq c_BX_B$, or $m_c\simeq m_A-c_BX_B$, with $X_B$ evaluated in pure A. Each B atom contributes its full repeated scattering.

**Q.** Equation (7) contains $m_c$ on both sides. How do you solve it?

**A.** Write (3) as $\tau_\alpha^{00}=(T^{-1}+\Delta_\alpha)^{-1}$. Then seek an effective atom $m'$ whose impurity path operator equals the current average:

$$(T^{-1}+m'-m_c)^{-1}=\sum_\alpha c_\alpha\tau_\alpha^{00}.$$

Solving for $m'$ gives the update

$$m'=m_c+\Big(\sum_\alpha c_\alpha\tau_\alpha^{00}\Big)^{-1}-T^{-1}.$$

Its fixed points satisfy (7). I start from $m_c=\langle t\rangle^{-1}$. The algebra does not prove convergence or that the root is unique.

**Q.** Show me a worked case in which the matrices do not reduce to single numbers.

**A.** Take a semiconductor superlattice with two well widths in random order. At zero in-plane momentum its motion is one-dimensional. The inputs are rough values for GaAs wells in AlGaAs: $m^*=0.067\,m_e$ throughout, barrier height 0.23 eV and period 8.0 nm. Seventy per cent of the wells are 3.2 nm wide (A) and thirty per cent 2.6 nm (B). Their left interfaces are aligned, so B is off-centre and its $t$ matrix mixes the two channels.

Energies are measured from the well bottom. The isolated levels lie at 123.9 meV (A) and 144.6 meV (B). The pure minibands run from 109.2 to 145.3 meV and from 129.6 to 167.9 meV. The level difference of 20.7 meV is not small beside the width of about 36 meV.

I add an imaginary energy of 2 meV, which smooths spectra with a Lorentzian of that half-width. I find $t_\alpha$ by matching the wave across a cell to $J_L$ plus outgoing waves, and average over 256 Bloch wave numbers. At 130 meV the cos–cos elements of the path operators are, in nm$^{-1}$,

$$\tau_A^{00}=2.875-14.533i,\qquad \tau_B^{00}=-6.972-4.758i.$$

Their weighted sum is

$$0.7\,\tau_A^{00}+0.3\,\tau_B^{00}=(2.012-2.092)-(10.173+1.427)i\simeq-0.079-11.601i,$$

up to rounding, and this is the computed $\tau_c^{00}$. The same elements of the excess matrices, in nm, are

$$X_A=-0.0197+0.0288i,\qquad X_B=0.0459-0.0671i.$$

Here $0.7X_A=-0.0138+0.0201i$ and $0.3X_B=0.0138-0.0201i$ cancel. In the average-$t$ medium the mean excess element has magnitude 0.023 nm, against $|X_B|=0.081$ nm in the coherent medium.

**Q.** The medium seems to absorb. Where do the electrons go?

**A.** Nowhere. At real energies below the barrier $m_A$ and $m_B$ are real, because $k$ is imaginary and $J$ and $G_0$ are real. The 2 meV give their cos–cos elements imaginary parts of about 0.010 nm. The element of $m_c$ has 0.032 nm. The extra part describes loss from the averaged wave: the waves of different configurations differ in phase and amplitude, and partly cancel in the average.

The decay follows from the ratio $\lambda$ of path operators to the third and second neighbours. The squared averaged wave falls by a factor $e$ over $-a/(2\ln|\lambda|)$. This is 11.4 nm in the coherent medium and 36.6 nm in pure A, at the same energy and broadening. Both values include the added broadening: at 0.01 meV the coherent length is 16 nm, while that of pure A grows without bound as the broadening vanishes. The first value is the single-site estimate for the alloy; in averages over random chains the length read from successive cell boundaries varies between about 9 and 15 nm over the first six cells. It is not a localization length, which concerns single configurations.

**Q.** You have shown consistency. How close is this medium to the random chain?

**A.** Compare the local density of states at a cell boundary, $-\mathrm{Im}\,G(z,z)/(\pi C)$. For a chain, let $\psi_L$ and $\psi_R$ decay to the left and right. The unit slope jump gives $G(z,z)=\psi_L\psi_R/(\psi_L\psi_R'-\psi_L'\psi_R)=1/(y_R-y_L)$, with $y=\psi'/\psi$. I carried $y$ through 3000 random half-chains of 120 cells on each side and paired them within ten batches. The scatter of the batch means gives the standard error. Values are in (eV nm)$^{-1}$ for one spin:

| $E$ (meV) | coherent | average-$t$ | chains |
|---|---|---|---|
| 110 | 0.919 | 0.655 | 0.909 ± 0.011 |
| 120 | 0.834 | 0.857 | 0.915 ± 0.008 |
| 130 | 0.528 | 0.359 | 0.532 ± 0.007 |
| 140 | 0.322 | 0.335 | 0.362 ± 0.006 |
| 150 | 0.270 | 0.361 | 0.259 ± 0.004 |
| 160 | 0.152 | 0.057 | 0.147 ± 0.003 |

On 41 energies from 90 to 170 meV the root-mean-square deviation from the chains is 0.034 for the coherent medium and 0.164 for the average-$t$ medium. Relative to the largest chain value, 1.17, these are 3 % and 14 %. The coherent medium is not uniformly better: at 120 and 140 meV the average-$t$ value is closer. There the coherent result is 9 % and 11 % below the chain value, well beyond the sampling error. Between the tabulated energies the local error can be larger: at 146 meV the coherent value is about 40 % above the chain value. The agreement also depends on the broadening. At 1 and 0.5 meV the root-mean-square deviation rises to about 0.065 and 0.11 for the coherent medium, and to 0.25 and 0.39 for the average-$t$ medium. The missing contributions involve repeated scattering between sites; I have not identified which groups of wells dominate.

The predicted orders can be seen separately. I averaged $\tau^{00}$ over all 64 occupations of a six-site ring at $130+20i$ meV, with B narrower than A by 0.08 and then 0.04 nm. Halving the difference reduced the error of the cos–cos element with exponent 4.04 for the coherent medium and 2.02 for the average-$t$ medium.

**Q.** Would a grown superlattice have these numbers?

**A.** Only roughly. A barrier mass of $0.092\,m_e$ lowers the isolated A level by 10.6 meV. More important, it narrows the A miniband from 36 to 21 meV while the A–B level difference stays near 20 meV, so the ratio of difference to width rises from 0.57 to 0.93 and the disorder is stronger than in the model. A well mass growing as $1+E/(1.5\ \mathrm{eV})$ lowers it by 1.4 meV. Real interfaces also break the assumption of a uniform well width: losing one layer, about 0.28 nm, raises the level by 9.2 meV, 45 % of the A–B difference. Such roughness can exceed the assumed 2 meV broadening, so the 11.4 nm decay length should not be read as a device prediction. A field of 10 kV/cm drops 8.0 meV per period, a sizeable part of the miniband width. With a relative permittivity of about 13, the potential drop per period differs by 1.1 meV between the two sides of an uncompensated sheet charge of $10^{10}$ cm$^{-2}$. At 300 K, $k_BT=25.9$ meV, so thermal occupation spreads over much of the miniband. The second miniband of pure A starts 145 meV above the top of the first.

**Q.** And when does the condition itself mislead?

**A.** When its averaging assumptions fail. If the growth sequence correlates neighbouring wells, $\langle X_i\tau_c^{ij}X_j\rangle$ need not vanish, and an error appears already at second order. If an atom's potential depends on its neighbours, $m_A$ and $m_B$ are no longer two fixed matrices. If the atoms displace the lattice, the change must be carried by $m_\alpha$, as for the off-centre well here, or $g$ itself becomes random. Finally, (7) fixes an averaged single Green function. Conductivity needs the average of a product of two, and that is not the product of their averages.
